# Remote Gate-Roughness Scattering in an Inversion Layer at Constant Gate Potential, part 2

Electrons in a silicon channel are scattered by the roughness of a metal gate behind an oxide of mean thickness $t$. Atomic units are used, $\hbar=m_e=e=1$, with the Coulomb law $1/r$; an electron has charge $-1$. Silicon (permittivity $\varepsilon_s$) fills $z>0$ and the oxide ($\varepsilon_{ox}$) fills $-t+h<z<0$, so positive $h$ thins the oxide. Per unit area there are $n$ electrons and $N_d$ depletion charges; $N=n+N_d$, and the mean oxide field is $F=4\pi N/\varepsilon_{ox}$. The in-plane and normal masses are $m$ and $m_z$.

An electron sees the potential energy $-M(q)h_{\mathbf q}$, with

$$
M(q)=\frac{F\,P(q)}{\left[\cosh qt+\dfrac{\varepsilon_s}{\varepsilon_{ox}}\sinh qt\right]\left[1+\Pi(q)V(q)\right]} .\tag{1}
$$

If $S(q)$ is the power spectrum of $h$, the momentum relaxation rate at wavevector $k$ is

$$
\frac1{\tau(k)}=\frac m\pi\int_0^\pi d\theta\,M^2(q)S(q)(1-\cos\theta),\qquad q=2k\sin\frac\theta2 .\tag{2}
$$

The trial depth profile, with width parameter $b$, and its average are

$$
\zeta^2(z)=\frac{b^3}{2}z^2e^{-bz},\qquad
P(q)=\int_0^\infty\zeta^2e^{-qz}dz=\frac{b^3}{(b+q)^3}.\tag{6}
$$

The static density response, with Fermi function $f$ and $g$ spins times valleys, is

$$
\Pi(q)=D\int_0^1du\,f\!\left(\frac{q^2(1-u^2)}{8m}\right),\qquad D=\frac{gm}{2\pi}.\tag{12}
$$

$D$ is the density of states and $\Pi_0=\Pi(0)$. With $c=\cosh qt$, $s=\sinh qt$ and $L=\varepsilon_{ox}c+\varepsilon_ss$, the transfer factor is $T=\varepsilon_{ox}/L$. The mutual interaction is $V=V_w+4\pi P^2s/(qL)$, where $V_w=\frac{2\pi}{q\varepsilon_s}(H-P^2)$, $H=\frac{8+9x+3x^2}{8(1+x)^3}$ and $x=q/b$. Then

$$
M=\frac{4\pi NP}{(1+\Pi V_w)(\varepsilon_{ox}c+\varepsilon_ss)+4\pi\Pi P^2s/q}.\tag{13}
$$

The first derivation follows the first-order potential $\phi_1$ from gate to channel, starting from

$$
\phi_1(\mathbf r,-t)=F\,h(\mathbf r).\tag{4}
$$

The second uses the energy of the charge density $\rho$ in the silicon, with $\Phi$ the potential measured from the gate:

$$
W=\int\rho\,\Phi\,d^3r-\frac1{8\pi}\int\varepsilon|\nabla\Phi|^2d^3r,\qquad \Phi=0\ \text{on the gate}.\tag{15}
$$

Displacing the gate at fixed $\rho$ changes it by

$$
\delta W=-\frac{\varepsilon_{ox}}{8\pi}\int h(\mathbf r)E_s^2(\mathbf r)\,d^2r ,\tag{16}
$$

where $E_s$ is the normal field at the mean gate surface. Each electron thus averages $h$ over its image charge on the gate, which gives the unscreened energy $-FTP\,h_{\mathbf q}$. Screening must now be added to this second derivation.

### Screening as a minimum of free energy

Let the electron density change by $\delta n_{\mathbf q}$. Independent electrons acquire this change in a potential $\delta n_{\mathbf q}/\Pi$, so creating it costs $|\delta n_{\mathbf q}|^2/2\Pi$. The mutual interaction adds $V|\delta n_{\mathbf q}|^2/2$. The total free energy is $\int d^2q\,\Omega_{\mathbf q}/4\pi^2$, where to second order

$$
\Omega_{\mathbf q}=\frac12\left(\frac1\Pi+V\right)|\delta n_{\mathbf q}|^2-FTP\,\mathrm{Re}\left(h_{\mathbf q}\,\delta n_{\mathbf q}^*\right).
$$

Its minimum is at $\delta n_{\mathbf q}=FTP\,h_{\mathbf q}/(1/\Pi+V)$. The potential that acts on independent electrons is

$$
\frac{\delta n_{\mathbf q}}{\Pi}=\frac{FTP}{1+\Pi V}h_{\mathbf q}=M(q)h_{\mathbf q},
$$

which again is (1).

### What each derivation assumes

The first derivation continues the mean potential to a displaced surface and follows the disturbance from gate to channel. It needs no energy functional, so it can be adapted to a gate with another local boundary condition. The second follows the field of an electron from channel to gate. It needs static fields, linear dielectrics and a gate that is an equipotential, since otherwise (15) is not the relevant energy.

The second route also displays one term that the linear theory leaves out. In (16), the square of the field produced by density fluctuations gives a term of the form $h\,\delta n\,\delta n$: roughness alters the repulsion between electrons. The same square contains the energy of each electron in its own image charge, which also varies with $h$ and is left out here. In the example below, taken with the unscreened image charge, it is about 5.5% of the unscreened coupling at the Fermi wavevector and about 10% at twice that wavevector; added to the coupling, it would lower the mobility by about 14%. In the first route the same omission is the use of the mean field $F$ in (4).

Both routes use the same frozen depth profile and the same response $\Pi$. Their agreement therefore tests the electrostatics and the signs, but not the neglect of higher subbands, exchange and correlation.

### From coupling to mobility

For a sample of area $\mathcal A$, $\langle|h_{\mathbf q}|^2\rangle=\mathcal A S(q)$, and the squared matrix element is $M^2S/\mathcal A$. A weak electric field produces a change of occupation proportional to $\cos\theta$. Elastic collisions reduce this pattern at a rate weighted by $1-\cos\theta$. With $k'dk'=m\,dE'$, the golden rule gives

$$
\frac1\tau=2\pi\int\frac{m\,dE'\,d\theta}{4\pi^2}M^2S(1-\cos\theta)\,\delta(E'-E),
$$

which is (2), since both halves of the circle contribute equally.

In a field $\mathcal E$ along $x$, the Boltzmann equation gives the occupation change $\mathcal E\tau v_x\,\partial f/\partial E$. The angular mean of $v_x^2$ is $E/m$, and integration by parts gives $n=D\int f\,dE=D\int E(-\partial f/\partial E)\,dE$. The ratio of drift speed to field is therefore

$$
\mu_e=\frac1m\,\frac{\int E\,\tau(E)(-\partial f/\partial E)\,dE}{\int E(-\partial f/\partial E)\,dE}.\tag{19}
$$

The roughness correlation is taken as $\Delta^2e^{-r/\Lambda}$, with rms height $\Delta$ and correlation length $\Lambda$. Averaging $e^{-pr-iqr\cos\alpha}$ over angle and integrating over $r$ gives $(p^2+q^2)^{-1/2}$. Minus its derivative with respect to $p$ supplies the factor $r$ of the area element. At $p=1/\Lambda$,

$$
S(q)=\frac{2\pi\Delta^2\Lambda^2}{(1+q^2\Lambda^2)^{3/2}} .\tag{20}
$$

### The thick-oxide limit

Let $t$ be much larger than $\Lambda$, $1/k$ and $1/b$, and let $4\pi\Pi_0t$ greatly exceed both permittivities. The important $q$ are of order $1/t$, and (13) becomes $M\simeq Nq/(\Pi_0\sinh qt)$. At small angles $d\theta=dq/k$ and $1-\cos\theta=q^2/2k^2$, so

$$
\frac1\tau\simeq\frac{mS(0)N^2}{2\pi k^3\Pi_0^2t^5}\int_0^\infty\frac{x^4dx}{\sinh^2x}
=\frac{\pi^3mS(0)N^2}{60k^3\Pi_0^2t^5}.\tag{21}
$$

The integral follows from $1/\sinh^2x=4\sum_jj\,e^{-2jx}$ and equals $3\sum_jj^{-4}=\pi^4/30$. At 3000 nm and fixed $N$, the full rate is 0.999 of this law.

### Worked example

Consider a silicon (100) n-channel transistor cooled by liquid nitrogen to 77 K, with 1.5 nm of SiO$_2$ and a metal gate. Rough typical inputs are $n=5\times10^{12}$ cm$^{-2}$, $N_d=3\times10^{12}$ cm$^{-2}$, $\Delta=0.3$ nm and $\Lambda=1.5$ nm. The masses are $m=0.19$ and $m_z=0.916$, with two valleys, and the permittivities are 11.7 and 3.9.

The oxide field is 3.71 MV/cm, or 0.371 V/nm. At the Fermi wavevector, 0.396 nm$^{-1}$, equation (1) gives

$$
M=\frac{0.371\times0.3255\times0.607}{3.50}\ \text{eV/nm}=0.021\ \text{eV/nm}.
$$

The relaxation time there is 2.05 ps, which alone would give $e\tau/m\simeq1.9\times10^4$ cm$^2$/Vs. The energy average (19) gives $2.3\times10^4$ cm$^2$/Vs. This value depends on the trial profile (6): a self-consistent Hartree wavefunction raises it by 5%, and letting the higher subbands respond as well raises it by 7%, to about $2.5\times10^4$ cm$^2$/Vs. Without screening it would be $2.4\times10^3$ cm$^2$/Vs.

With the charge densities, temperature and roughness held fixed, the mobility is $1.0\times10^4$ cm$^2$/Vs at 1 nm and $1.6\times10^5$ cm$^2$/Vs at 3 nm. Near 1.5 nm it grows as $t^{2.3}$, so the fifth-power law does not apply there.

Replacing the oxide by a film of permittivity 20 at the same thickness raises the mobility to $9.1\times10^4$ cm$^2$/Vs. The $\varepsilon_{ox}$ term in (13) is thus still important. At equal capacitance the film is 7.7 nm thick and the mobility is about $10^7$ cm$^2$/Vs, so this mechanism becomes negligible. For fixed charge and equal gate roughness, a physically thicker film of high permittivity suppresses it. This says nothing about charges, phonons or extra interfaces in such a film.

### Real devices and the limits of the number

Inversion-layer mobilities at room temperature are roughly a few hundred cm$^2$/Vs. This is far below the $4.7\times10^4$ cm$^2$/Vs that the one-subband model gives at 300 K for remote roughness alone, because other mechanisms act as well. One is roughness of the channel interface. With the electrostatic potential left unchanged, moving that wall into the silicon by $\delta$ raises the subband by $\delta$ times the mean force, $4\pi(N_d+n/2)/\varepsilon_s$, since on average half the electrons lie deeper than a given one. This is the field averaged over the electrons, 0.85 MV/cm, not the larger field $4\pi N/\varepsilon_s$ at the wall itself. With the same $\Delta$, $\Lambda$ and screening, this wall term alone gives 3400 cm$^2$/Vs at 77 K. It is not the whole coupling. The dielectric boundary moves too, and the normal field jumps across it; the electron layer also moves with the wall. For long waves at fixed charge the three parts add up to the full oxide field $F$, because the displacement thickens the oxide. With all three the mobility is about 1800 cm$^2$/Vs, and the remote rate, judged by the mobilities, is about 8% of the channel-interface rate. If the two surfaces are correlated, their amplitudes interfere and the rates do not simply add.

A real metal also breaks the assumption of an ideal equipotential surface. Let its screening length be $\lambda$, with $q\lambda\ll1$ and unit background permittivity. The mean potential inside it is $-\varepsilon_{ox}F\lambda e^{(z+t)/\lambda}$ relative to the bulk. Continuity of potential and flux on the displaced surface gives, for the first-order potentials in oxide and metal,

$$
\phi_1-\phi_m=Fh(1-\varepsilon_{ox}),\qquad
\varepsilon_{ox}\phi_1'=\frac{\phi_m}{\lambda}-\frac{\varepsilon_{ox}Fh}{\lambda}.
$$

Eliminating $\phi_m$ yields $\phi_1-\varepsilon_{ox}\lambda\phi_1'=Fh$ at $z=-t$. The expansion used here takes $h\ll\lambda$, but the result also holds for larger $h$ if the surface is smooth on the scale of $\lambda$. The screening layer then follows the surface, whose potential relative to the bulk is $-\varepsilon_{ox}\lambda$ times the local oxide field $F-\phi_1'$. Setting this equal to the oxide potential $-\varepsilon_{ox}F\lambda-Fh+\phi_1$ gives the same condition. To first order in $\lambda$, it is condition (4) applied at a depth $\varepsilon_{ox}\lambda$ below the surface. For a rough $\lambda=0.05$ nm the added thickness is 0.195 nm, and at the same field the mobility rises by about one third, to $3.1\times10^4$ cm$^2$/Vs with the added thickness, or $3.0\times10^4$ cm$^2$/Vs with the mixed condition itself. This simple screening model leaves out the spill-out of metal electrons into the oxide, which acts in the opposite direction, so the number shows only the sensitivity to the added thickness.

Other effects were estimated as follows, at 77 K unless stated otherwise:

- The lowest subband holds more than 99.9% of the electrons. At 300 K it holds about 80% (79% in the trial potential, 80% in a self-consistent one), so the one-subband value there, $4.7\times10^4$ cm$^2$/Vs, is not a reliable prediction.
- For a gate wave of rms height 0.3 nm at the Fermi wavevector, with the channel charge frozen, the first harmonic exceeds the linear result by 1%. The second harmonic is 6% of the first. Shorter waves were not sized.
- With the momentum relaxation time, $\hbar/\tau$ is 1% of the chemical potential; this is the ratio listed as broadening in the output. The actual level broadening follows from the total scattering rate, without the factor $1-\cos\theta$; $\hbar$ times this rate, the full width of the level, is about 2.4% of the chemical potential. Both are small, which supports the weak-scattering treatment of this mechanism taken alone.
- A Gaussian correlation with the same $\Delta$ and $\Lambda$ lowers the mobility by 2%.
- Exchange weakens the screening. A Hubbard estimate, which multiplies $V$ by $1-q/(4\sqrt{q^2+k_F^2})$ with $k_F$ the Fermi wavevector, lowers the mobility by about 20%.
- The field is 37% of a rough breakdown field of 10 MV/cm. A tunnelling estimate with a 3.1 eV barrier and oxide mass 0.5 gives a leakage of order 0.5 A/cm$^2$ and an escape time of order 1 µs. Leakage matters for power, but escape is far slower than scattering.

The roughness of a buried gate surface is the least certain input. In this model the mobility varies as $1/\Delta^2$ at fixed $\Lambda$, so a factor of two in $\Delta$ changes it fourfold. The remaining values are in the numerical output below.

## Computed values

```
Oxide thickness: 1.5 nm
Oxide permittivity: 3.9
Silicon permittivity: 11.7
In-plane mass: 0.19 m_e
Normal mass: 0.916 m_e
Temperature: 77 K
Electron density: 5e+12 cm^-2
Depletion density: 3e+12 cm^-2
Roughness rms: 0.3 nm
Correlation length: 1.5 nm
Oxide field: 3.712 MV/cm
Oxide voltage drop: 0.5568 V
Subband parameter b: 2.192 nm^-1
Mean electron depth 3/b: 1.369 nm
Chemical potential above subband: 0.03144 eV
Fermi wavevector kF: 0.3963 nm^-1
Oxide transfer factor at kF: 0.3255
Form factor P at kF: 0.6073
Screening factor at kF: 3.499
M at kF: 0.02097 eV/nm
M at q near 0: 0.02606 eV/nm
Roughness spectrum at kF: 0.8081 nm^4
Relaxation time at kF: 2.05 ps
Remote-roughness mobility: 2.309e+04 cm2/Vs
Mobility without screening: 2409 cm2/Vs
Mobility, oxide 1 nm: 1.012e+04 cm2/Vs
Mobility, oxide 2 nm: 4.685e+04 cm2/Vs
Mobility, oxide 3 nm: 1.561e+05 cm2/Vs
Local exponent dln(mobility)/dln(t): 2.267
Full rate / thick-oxide law at 3000 nm: 0.99927
Mobility, Gaussian spectrum: 2.266e+04 cm2/Vs
Mobility, permittivity 20, same thickness: 9.095e+04 cm2/Vs
Thickness, permittivity 20, same capacitance: 7.692 nm
Mobility, permittivity 20, same capacitance: 1.143e+07 cm2/Vs
One-subband mobility at 300 K: 4.68e+04 cm2/Vs
Lowest-subband fraction at 77 K: 0.9999
Lowest-subband fraction at 300 K: 0.7894
Second/first harmonic, rms-size wave at kF: 0.05699
First harmonic / linear result: 1.011
Gate screening length, rough: 0.05 nm
Added effective oxide thickness: 0.195 nm
Mobility with added thickness, same field: 3.076e+04 cm2/Vs
Broadening / chemical potential: 0.01021
Breakdown field, rough: 10 MV/cm
Oxide field / breakdown field: 0.3712
Tunnel barrier, rough: 3.1 eV
Oxide tunnel mass, rough: 0.5 m_e
Tunnelling leakage, order estimate: 0.54 A/cm2
Tunnelling escape time, order estimate: 1.5 us
Mean field at channel interface: 0.8506 MV/cm
Channel-interface roughness mobility: 3400 cm2/Vs
```
